# Why Equal Rashba and Linear Dresselhaus Couplings Protect a Spin Helix

A calculation of the spin lifetime in a quantum well begins with a decision: may the Rashba and Dresselhaus couplings be merged into one mean spin splitting, and is it enough to follow a spatially uniform polarization? For uniform spin normal to the well, when scattering is frequent, merging does no harm provided the mean is the root-mean-square over directions of motion: the rate depends only on the sum of the squared couplings and shows nothing special at equality. For the longest-lived polarization merging fails, and when the couplings are linear in the wavevector but not exactly equal in magnitude a uniform polarization is not enough either. With couplings linear in the wavevector and exactly equal, uniform spin along one in-plane axis and a helical polarization of the right pitch and sense of rotation both stop relaxing, and slightly away from equality the helix relaxes about half as fast as that uniform spin. To find this, the calculation must keep the two couplings separate and keep the wavevector of the polarization. Their relative sign leaves these lifetimes unchanged but decides whether the helix runs along $[110]$ or $[\bar110]$.

## What the crystal allows

Take a (001) well of a zinc-blende semiconductor, one subband, an isotropic mass $m$ and no magnetic field. Let $x,y,z$ be the cubic axes, with $z$ the growth direction, and let

$$1=[110],\qquad 2=[\bar110],\qquad 3=z .$$

Time reversal changes the sign of both the wavevector $\mathbf k$ and the Pauli matrices $\boldsymbol\sigma$, so products $k_i\sigma_j$ are permitted. If the two faces of the well differ, the point group is C2v. It consists of the identity, two mirrors and their product, the half-turn about $z$. A mirror reverses the component of a polar vector normal to it. For an axial vector such as spin it keeps that component and reverses the other two. Hence:

- the mirror that reverses coordinate 2 gives $(k_1,k_2)\to(k_1,-k_2)$ and $(\sigma_1,\sigma_2,\sigma_3)\to(-\sigma_1,\sigma_2,-\sigma_3)$;
- the mirror that reverses coordinate 1 gives $(k_1,k_2)\to(-k_1,k_2)$ and $(\sigma_1,\sigma_2,\sigma_3)\to(\sigma_1,-\sigma_2,-\sigma_3)$.

The sign pairs show that $k_1$ transforms like $\sigma_2$ and $k_2$ like $\sigma_1$, while $\sigma_3$ has no partner. There are two linear invariants, $k_1\sigma_2$ and $k_2\sigma_1$, with independent coefficients.

In cubic axes the same two-parameter coupling can be written

$$H_{\rm so}=\alpha(k_y\sigma_x-k_x\sigma_y)+\beta(k_x\sigma_x-k_y\sigma_y),$$

with Rashba coefficient $\alpha$ and linear Dresselhaus coefficient $\beta$. To connect the forms, insert $k_x=(k_1-k_2)/\sqrt2$, $k_y=(k_1+k_2)/\sqrt2$ and the same relations for $\sigma$:

$$k_y\sigma_x-k_x\sigma_y=\tfrac12[(k_1+k_2)(\sigma_1-\sigma_2)-(k_1-k_2)(\sigma_1+\sigma_2)]=k_2\sigma_1-k_1\sigma_2,$$

$$k_x\sigma_x-k_y\sigma_y=\tfrac12[(k_1-k_2)(\sigma_1-\sigma_2)-(k_1+k_2)(\sigma_1+\sigma_2)]=-k_1\sigma_2-k_2\sigma_1 .$$

Therefore

$$H_{\rm so}=(\alpha-\beta)k_2\sigma_1-(\alpha+\beta)k_1\sigma_2 .$$

C2v permits the first term to vanish but does not make it vanish. Equality is reached by tuning, for instance by changing the asymmetry of the well and with it $\alpha$.

## The shift and the symmetry

Set $\beta=\alpha>0$ and add any spin-independent potential $V(\mathbf r)$:

$$H=\frac{p_1^2+p_2^2}{2m}-\frac{2\alpha}{\hbar}p_1\sigma_2+V(\mathbf r),\qquad \mathbf p=\hbar\mathbf k .$$

One spin axis now serves all wavevectors. For $V=0$ and $\sigma_2=s=\pm1$ the energies are

$$E_s(\mathbf k)=\frac{\hbar^2k^2}{2m}-2s\alpha k_1 .$$

To see whether one band is a displaced copy of the other, shift $k_1$ by $Q$ in the upper-sign band:

$$E_+(k_1+Q,k_2)=\frac{\hbar^2k^2}{2m}+\left(\frac{\hbar^2Q}{m}-2\alpha\right)k_1+Q\left(\frac{\hbar^2Q}{2m}-2\alpha\right).$$

This equals $E_-(\mathbf k)$ if the bracket before $k_1$ is $+2\alpha$, which gives

$$Q=\frac{4m\alpha}{\hbar^2}.$$

The last bracket is then $2\alpha-2\alpha=0$, so no energy offset remains.

The shift also works when $V$ mixes wavevectors. Define a spin rotation that depends on position,

$$U=e^{iQx_1\sigma_2/2}.$$

Differentiating $U$ gives $p_1U=U(p_1+\hbar Q\sigma_2/2)$, hence $U^\dagger p_1U=p_1+\hbar Q\sigma_2/2$. Since $\sigma_2^2=1$,

$$U^\dagger HU=\frac{p_1^2+p_2^2}{2m}+\frac{\hbar Q}{2m}p_1\sigma_2+\frac{\hbar^2Q^2}{8m}-\frac{2\alpha}{\hbar}p_1\sigma_2-\alpha Q+V .$$

The terms in $p_1\sigma_2$ cancel because $\hbar Q/2m=2\alpha/\hbar$. With $\alpha Q=\hbar^2Q^2/4m$ the constants combine to

$$U^\dagger HU=\frac{p^2}{2m}+V(\mathbf r)-\frac{\hbar^2Q^2}{8m}\equiv H_0 .$$

$H_0$ contains no spin, so it commutes with every $\sigma_j$, and $H=UH_0U^\dagger$ commutes with every $\Sigma_j=U\sigma_jU^\dagger$. A unitary transformation preserves commutators, so the $\Sigma_j/2$ obey the spin algebra: this is the SU(2) symmetry. To write them out, note that $\sigma_1$ and $\sigma_3$ anticommute with $\sigma_2$, so $\sigma_3U^\dagger=U\sigma_3$ and

$$\Sigma_3=U^2\sigma_3=(\cos Qx_1+i\sigma_2\sin Qx_1)\sigma_3=\cos(Qx_1)\,\sigma_3-\sin(Qx_1)\,\sigma_1 .$$

Likewise $\Sigma_1=\cos(Qx_1)\sigma_1+\sin(Qx_1)\sigma_3$, and $\Sigma_2=\sigma_2$. The conserved quantities are the uniform spin along $[\bar110]$ and the two phases of a helix that turns in the plane of $[110]$ and $z$.

For several electrons, use the product of their rotations $U$. It commutes with any interaction that depends on positions alone, so the same argument protects the total $\Sigma_j$.

A small box shows the content of this statement. Use $\hbar=m=1$, periodic sides of length $2\pi$, and

$$\begin{aligned}V={}&1.2\cos(x_1+0.3)+0.9\cos(x_2-0.5)\\&+0.7\cos(x_1+x_2+1.1)+0.5\cos(2x_1-x_2).\end{aligned}$$

With $\alpha=\beta=0.5$, $Q=2$, and $U$ fits the periodic box. Diagonalization with $21\times21$ plane waves puts the lowest level at $-1.37905$ without spin-orbit coupling and at $-1.87905$ with it; the difference is $-Q^2/8=-0.5$. Now start a packet with envelope proportional to $\exp(-\cos x_1-\cos x_2)$ and helical spin $U|{\uparrow}\rangle$, and sample its motion every 0.5 time units up to 12. The expectation value of $\Sigma_3$ stays at 1 to rounding error. For $\alpha=0.75$, $\beta=0.25$, which keeps $\alpha+\beta$, and the same starting helix, it falls as low as 0.636. At equal couplings, a packet that starts with uniform spin along $z$ has its mean $\sigma_3$ fall to $-0.039$. The symmetry protects the helix, not every polarization.

## Why scattering does no harm

The reason is visible in classical paths. During a straight flight of duration $t$ at equality, the spin is acted on by

$$e^{-iH_{\rm so}t/\hbar}=e^{2i\alpha k_1t\sigma_2/\hbar}=e^{iQ\Delta x_1\sigma_2/2},$$

where $\Delta x_1=\hbar k_1t/m$. This neglects the small spin-dependent part of the velocity, which the operator argument includes. Successive flights rotate the spin about the same axis, so their angles add to $Q$ times the total displacement along $[110]$. Scattering makes the path random, but not the relation between final position and spin direction. A uniform polarization along $z$ decays because electrons from different places arrive at one point with different angles. In the helix the initial directions compensate for these differences.

Away from equality define

$$q_\pm=\frac{2m(\alpha\pm\beta)}{\hbar^2}.$$

Motion along 1 rotates the spin about axis 2 by $q_+\Delta x_1$ in magnitude, and motion along 2 rotates it about axis 1 by $q_-\Delta x_2$. These rotations do not commute. Around a square of side $\ell$, let $A$ and $B$ be the rotations on the first two sides, with angles $a=q_+\ell$ and $b=q_-\ell$. The net rotation is $B^{-1}A^{-1}BA$. Conjugation by $A$ tilts the axis of $B$ by $a$, and multiplying by $B^{-1}$ gives a net angle $\Phi$ with

$$\cos\frac\Phi2=\cos^2\frac b2+\sin^2\frac b2\cos a=1-2\sin^2\frac a2\sin^2\frac b2 .$$

An electron can thus return to its starting point with a changed spin. At equality $b=0$ and $\Phi=0$.

## The relaxation rates

Write $H_{\rm so}=\tfrac12\hbar\,\boldsymbol\Omega\cdot\boldsymbol\sigma$, so that a spin precesses as $\dot{\mathbf s}=\boldsymbol\Omega\times\mathbf s$. With $k_i=mv_i/\hbar$,

$$\boldsymbol\Omega=(q_-v_2,\,-q_+v_1,\,0).$$

Assume a splitting much smaller than the Fermi energy, and elastic isotropic scattering with time $\tau$. The spin density $\mathbf s_\varphi$ of electrons moving in direction $\varphi$ obeys

$$\partial_t\mathbf s_\varphi+L\mathbf s_\varphi=-\frac{\mathbf s_\varphi-\mathbf s}{\tau},\qquad L=\mathbf v\cdot\nabla-\boldsymbol\Omega\times,$$

where $\mathbf s=\langle\mathbf s_\varphi\rangle$ is the average over directions. Averaging removes the collision term: $\partial_t\mathbf s=-\langle L\mathbf s_\varphi\rangle$. If little happens between collisions, $\mathbf s_\varphi\approx\mathbf s-\tau L\mathbf s$. Since $\langle L\rangle=0$,

$$\partial_t\mathbf s=\tau\langle L^2\rangle\mathbf s .$$

For a wave $e^{iqx_1}$, $L=iqv_1-\boldsymbol\Omega\times$. Use $\langle v_1^2\rangle=\langle v_2^2\rangle=v^2/2$, $\langle v_1v_2\rangle=0$, $D=v^2\tau/2$ and $\boldsymbol\Omega\times(\boldsymbol\Omega\times\mathbf s)=\boldsymbol\Omega(\boldsymbol\Omega\cdot\mathbf s)-\Omega^2\mathbf s$. The result is

$$\begin{aligned}
\partial_ts_1&=-D(q^2+q_+^2)s_1+2iDqq_+s_3,\\
\partial_ts_2&=-D(q^2+q_-^2)s_2,\\
\partial_ts_3&=-D(q^2+q_+^2+q_-^2)s_3-2iDqq_+s_1 .
\end{aligned}$$

For $q=0$ the three rates are $Dq_+^2$, $Dq_-^2$ and $D(q_+^2+q_-^2)$. The last is proportional to $\alpha^2+\beta^2$, which is why normal spin reveals nothing at equality.

For finite $q$ the components $s_1$ and $s_3$ mix. The smaller eigenvalue of their $2\times2$ rate matrix is

$$\Gamma(q)=D\left[q^2+q_+^2+\frac{q_-^2}{2}-\sqrt{\frac{q_-^4}{4}+4q^2q_+^2}\right].$$

At equality $q_-=0$ and $q_+=Q$, so $\Gamma=D(q-Q)^2$ for $q\ge0$. At $q=Q$ the first equation gives $s_1=is_3$; the real part is $s_3=\cos Qx_1$, $s_1=-\sin Qx_1$, the helix of $\Sigma_3$. For this mode $L\mathbf s=0$ in each direction of motion, because the drift term $iQv_1\mathbf s$ cancels the precession term. Its zero rate therefore does not rest on the expansion in $\tau$. The other eigenvalue at equality, $D(q+Q)^2$, belongs to the helix of opposite sense, $s_1=-is_3$; at the same pitch it decays at $4DQ^2$.

Away from equality, setting the derivative of $\Gamma$ with respect to $q^2$ to zero makes the square root equal to $2q_+^2$. Then

$$q^2=q_+^2-\frac{q_-^4}{16q_+^2},\qquad
\Gamma_{\min}=D\left[\frac{q_-^2}{2}-\frac{q_-^4}{16q_+^2}\right],$$

provided this $q^2$ is positive, as it is for $\alpha>0$, $\beta\ge0$. Near equality the rate grows as $(\alpha-\beta)^2$.

## Numbers for a model well

Choose $m=0.07$ electron masses, $\alpha=0.4$ meV nm, sheet density $n=0.005$ nm$^{-2}$ and $\tau=0.2$ ps. Then $\hbar^2/m=1088.6$ meV nm$^2$ and

$$Q=\frac{4\times0.4}{1088.6}\ \text{nm}^{-1}=1.470\times10^{-3}\ \text{nm}^{-1},$$

so the pitch is $2\pi/Q=4275$ nm, or about 4.3 µm. The Fermi wavenumber $k_F=\sqrt{2\pi n}=0.177$ nm$^{-1}$ gives $v=\hbar k_F/m=293$ nm/ps and $D=8.59\times10^3$ nm$^2$/ps. The largest spin splitting, $4\alpha k_F=0.28$ meV, is small beside the Fermi energy of 17.1 meV, and $Qv\tau=0.086$ is small, as the expansion requires.

At equality, uniform spin along $z$ lives for $1/(DQ^2)=53.9$ ps. For $\beta=0.8\alpha$, $q_+=0.9Q$ and $q_-=0.1Q$, so

$$\frac{\Gamma_{\min}}{DQ^2}=\frac{0.01}{2}-\frac{0.0001}{16\times0.81}=0.00499,$$

and the best helix lives for 10.8 ns. The table compares the formula with the slowest eigenvalue of the kinetic equation, discretized into 24 directions and minimized over $q$.

| $\beta/\alpha$ | Formula (ns) | Kinetic (ns) |
|---|---|---|
| 0 | 0.4925 | 0.4929 |
| 0.5 | 1.748 | 1.750 |
| 0.8 | 10.79 | 10.81 |
| 0.9 | 43.11 | 43.18 |

The differences are below 0.2% of the formula values. Even pure Rashba coupling favours a helix, but its lifetime is finite. For the square path with $\ell=2000$ nm and $\beta=\alpha/2$, $a=2.20$ and $b=0.735$ radians, and the net rotation is 74.8 degrees.

## What ends the protection

If $\beta=-\alpha$, then $H_{\rm so}=2\alpha k_2\sigma_1$: the same symmetry holds with the helix along $[\bar110]$. The cubic Dresselhaus term, by contrast, breaks it. With bulk coefficient $\gamma$ and $w=\langle k_z^2\rangle$ in the well, the Dresselhaus coupling is

$$H_{\rm D}=\gamma[k_x(k_y^2-w)\sigma_x+k_y(w-k_x^2)\sigma_y].$$

Let $\varphi$ be measured from $[100]$. The identities $\cos\varphi\sin^2\varphi=(\cos\varphi-\cos3\varphi)/4$ and $\sin\varphi\cos^2\varphi=(\sin\varphi+\sin3\varphi)/4$ separate a part of the linear form, with $\beta=-\gamma(w-k_F^2/4)$ at the Fermi level, from

$$H_3=\beta_3k_F(\cos3\varphi\,\sigma_x+\sin3\varphi\,\sigma_y),\qquad \beta_3=-\frac{\gamma k_F^2}{4}.$$

Tune $\alpha$ to this $\beta$. The extra precession has magnitude $q_3v$, with $q_3=2m|\beta_3|/\hbar^2$. Its products with the first-harmonic terms average to zero. Its own square relaxes each in-plane component at $Dq_3^2$ and the normal component at $2Dq_3^2$. The helix contains both kinds equally, so for $q_3\ll Q$ its rate is their mean,

$$\Gamma_3=\tfrac32Dq_3^2 .$$

For $|\beta_3|=0.1\alpha=0.04$ meV nm the lifetime is 14.4 ns. It is long compared with 53.9 ps, but no longer infinite: the remaining field changes its axis with the direction of motion, and displacement alone no longer fixes the spin. Uniform spin along $[\bar110]$ lies wholly in the plane and relaxes at only $Dq_3^2$, so with the cubic term and $\alpha$ tuned to $\beta$ it outlives the helix, about 21.5 ns against 14.4 ns.
